**Question**

I run a copper plating bath. After each run I read the concentration of one additive and then top it up. The bath ages, and the amount of additive consumed per run changes from run to run, so the drift has no fixed slope. My controller is a double EWMA: one weight $\lambda_1$ corrects an estimated level, a second weight $\lambda_2$ corrects an estimated trend. If the disturbance $d_t$ is IMA(2,2),

$$(1-B)^2 d_t=(1-\theta_1B-\theta_2B^2)\,w_t ,$$

which weights give the smallest output variance, and what happens to them when the gain in my controller differs from the true gain? How do I get $\theta_1,\theta_2$ for the bath?

**Answer**

For true gain $\beta$ and controller gain $b$ of the same sign, the optimum is

$$\frac{\beta}{b}\lambda_1=1+\theta_2,\qquad \frac{\beta}{b}\lambda_2=1-\theta_1-\theta_2 .$$

The seven problems below derive this and then turn it into a dosing rule.

**Conventions.** The integer $t$ counts runs, and $Bx_t=x_{t-1}$. The $w_t$ are uncorrelated, with mean zero and variance $\sigma^2>0$. The moving average is invertible: the zeros of $1-\theta_1z-\theta_2z^2$ lie outside the unit circle. The input $u_{t-1}$, set after run $t-1$, acts on run $t$:

$$y_t=\beta u_{t-1}+d_t,\qquad \varepsilon_t=y_t-T,$$

with a constant target $T$. The output error $\varepsilon_t$ and the innovation $w_t$ are different quantities until a result makes them equal.

---

### Problem 1: From averages to error corrections

The controller forms $s_t=y_t-bu_{t-1}$ and updates its level $a_t$ and trend $D_t$ by

$$a_t=\lambda_1s_t+(1-\lambda_1)(a_{t-1}+D_{t-1}),$$
$$D_t=\lambda_2(s_t-a_{t-1})+(1-\lambda_2)D_{t-1}.$$

It then sets $u_t=(T-a_t-D_t)/b$. Write both updates in terms of $\varepsilon_t$, and find the change of input.

**Solution.** The previous input satisfies $bu_{t-1}=T-a_{t-1}-D_{t-1}$. Hence

$$s_t-a_{t-1}-D_{t-1}=y_t-T=\varepsilon_t .$$

Inserting this into the two averages gives

$$a_t=a_{t-1}+D_{t-1}+\lambda_1\varepsilon_t,\qquad D_t=D_{t-1}+\lambda_2\varepsilon_t .$$

Adding them and subtracting $a_{t-1}+D_{t-1}$ gives the change of input:

$$u_t-u_{t-1}=-\frac{D_{t-1}+(\lambda_1+\lambda_2)\varepsilon_t}{b}.$$

---

### Problem 2: The closed loop

Find the equation that links $\varepsilon_t$ to $w_t$.

**Solution.** The updates read $(1-B)D_t=\lambda_2\varepsilon_t$ and $(1-B)a_t=D_{t-1}+\lambda_1\varepsilon_t$. Apply $1-B$ once more to the second and add $(1-B)^2D_t$:

$$(1-B)^2(a_t+D_t)=\lambda_2\varepsilon_{t-1}+(\lambda_1+\lambda_2)(1-B)\varepsilon_t
=(\lambda_1+\lambda_2)\varepsilon_t-\lambda_1\varepsilon_{t-1}.$$

With $\xi=\beta/b$, the output error is

$$\varepsilon_t=\xi(T-a_{t-1}-D_{t-1})+d_t-T .$$

The operator $(1-B)^2$ removes the constants. Define the effective weights $x_1=\xi\lambda_1$ and $x_2=\xi\lambda_2$. Then

$$\bigl[1-(2-x_1-x_2)B+(1-x_1)B^2\bigr]\varepsilon_t=(1-\theta_1B-\theta_2B^2)w_t .$$

The gain ratio and the weights enter through the products $x_1,x_2$ alone.

---

### Problem 3: Which weights are stable?

Find the region of $(x_1,x_2)$ in which the effect of the starting values dies out.

**Solution.** The characteristic polynomial is

$$p(r)=r^2-(2-x_1-x_2)r+(1-x_1).$$

By the Schur–Cohn criterion, both zeros of a real quadratic $r^2+a_1r+a_0$ lie inside the unit circle if and only if $p(1)>0$, $p(-1)>0$ and $|a_0|<1$. Here

$$p(1)=x_2,\qquad p(-1)=4-2x_1-x_2,\qquad a_0=1-x_1 .$$

The first two conditions imply $x_1<2$, so the third adds $x_1>0$. The stable region is the triangle

$$x_1>0,\qquad x_2>0,\qquad 2x_1+x_2<4 .$$

---

### Problem 4: The optimal weights

Find the long-run variance of $\varepsilon_t$ for every stable pair, and minimise it.

**Solution.** Write the closed-loop polynomial as $1-\varphi_1B-\varphi_2B^2$, with $\varphi_1=2-x_1-x_2$ and $\varphi_2=x_1-1$. Define

$$x_1^*=1+\theta_2,\qquad x_2^*=1-\theta_1-\theta_2 ,$$

so that $\theta_1=2-x_1^*-x_2^*$ and $\theta_2=x_1^*-1$. Let $p_t$ be the stationary solution of $p_t=\varphi_1p_{t-1}+\varphi_2p_{t-2}+w_t$. Dividing the two polynomials of Problem 2 gives

$$\varepsilon_t=w_t+\delta_1p_{t-1}+\delta_2p_{t-2},$$
$$\delta_1=\varphi_1-\theta_1=x_1^*+x_2^*-x_1-x_2,\qquad \delta_2=\varphi_2-\theta_2=x_1-x_1^* .$$

The covariances $g_k$ of $p_t$ at lag $k$ obey

$$g_0=\varphi_1g_1+\varphi_2g_2+\sigma^2,\quad g_1=\varphi_1g_0+\varphi_2g_1,\quad g_2=\varphi_1g_1+\varphi_2g_0 .$$

Their solution, written in the effective weights, is

$$g_0=\frac{(2-x_1)\,\sigma^2}{x_1x_2(4-2x_1-x_2)},\qquad
g_1=\frac{(2-x_1-x_2)\,\sigma^2}{x_1x_2(4-2x_1-x_2)} .$$

Since $w_t$ is uncorrelated with $p_{t-1}$ and $p_{t-2}$, the variance is $\sigma^2+(\delta_1^2+\delta_2^2)g_0+2\delta_1\delta_2g_1$, that is

$$\frac{\operatorname{Var}\varepsilon}{\sigma^2}=1+E,\qquad
E=\frac{(2-x_1)(\delta_1^2+\delta_2^2)+2(2-x_1-x_2)\delta_1\delta_2}{x_1x_2(4-2x_1-x_2)} .$$

The denominator is positive inside the triangle. The numerator is a quadratic form in $(\delta_1,\delta_2)$ whose matrix has the eigenvalues

$$(2-x_1)+(2-x_1-x_2)=4-2x_1-x_2,\qquad (2-x_1)-(2-x_1-x_2)=x_2 .$$

Both are positive there. So $E\ge0$, with equality if and only if $\delta_1=\delta_2=0$. This means $x_1=x_1^*$ and $x_2=x_2^*$:

$$\boxed{\;\frac{\beta}{b}\lambda_1=1+\theta_2,\qquad \frac{\beta}{b}\lambda_2=1-\theta_1-\theta_2\;}$$

At this pair the closed-loop polynomial equals the moving-average polynomial. Invertibility therefore places the pair inside the stable triangle. The stationary error is $\varepsilon_t=w_t$, with variance $\sigma^2$.

**A bound for other feedback rules.** Suppose that the $w_t$ are also independent of each other and of the starting values. Any rule that computes $u_{t-1}$ from readings up to run $t-1$ gives $\varepsilon_t=w_t+h_{t-1}$, where $h_{t-1}$ depends on the past alone. If $h_{t-1}$ has a finite second moment, the mean square error is $\sigma^2+\langle h_{t-1}^2\rangle\ge\sigma^2$. Under these premises no such rule has a smaller mean square error than the optimal double EWMA in its steady state.

---

### Problem 5: Why the bath gives an IMA(2,2) disturbance

Consider a model bath of constant volume $V$, well mixed before each run. The dose after reading $t$ has mass $m_t$. Run $t$ lowers the concentration by $q_t+g_t$, where $g_t$ is scatter belonging to that run and $q_t$ wanders:

$$q_t=q_{t-1}+r_t .$$

The reading is $y_t=c_t+v_t$, with true concentration $c_t$ and reading error $v_t$. The sequences $r_t,g_t,v_t$ are uncorrelated in time and independent of each other. They have mean zero and standard deviations $\sigma_r>0$, $\sigma_g$ and $\sigma_v>0$. Find the input, the gain and the disturbance.

**Solution.** Take as input the total mass dosed so far, $u_t=m_0+\dots+m_t$. Let $c_0$ be the concentration before the first dose. The mass balance gives

$$y_t=\frac{u_{t-1}}{V}+d_t,\qquad d_t=c_0-\sum_{j=1}^{t}(q_j+g_j)+v_t .$$

The gain is $\beta=1/V$. Two differences leave

$$(1-B)^2d_t=-r_t-(1-B)g_t+(1-B)^2v_t .$$

Its covariances at lags 0, 1 and 2 are

$$\gamma_0=\sigma_r^2+2\sigma_g^2+6\sigma_v^2,\qquad \gamma_1=-\sigma_g^2-4\sigma_v^2,\qquad \gamma_2=\sigma_v^2 ,$$

and they vanish at larger lags. Such a sequence has the covariances of a second-order moving average, whose parameters follow next.

---

### Problem 6: Weights from the three noise sources

Find $\sigma$, $x_1^*$ and $x_2^*$, and the variance of the true concentration at the optimum.

**Solution.** The moving average $(1-\theta_1B-\theta_2B^2)w_t$ has the covariances

$$\gamma_0=\sigma^2(1+\theta_1^2+\theta_2^2),\qquad \gamma_1=-\sigma^2\theta_1(1-\theta_2),\qquad \gamma_2=-\sigma^2\theta_2 .$$

Match $\gamma_2$ and the two combinations $\gamma_0\pm2\gamma_1+2\gamma_2$. These three fix all three covariances:

$$\sigma^2(1-x_1^*)=\sigma_v^2,$$
$$\sigma^2(x_2^*)^2=\sigma_r^2,$$
$$\sigma^2(4-2x_1^*-x_2^*)^2=\sigma_r^2+4\sigma_g^2+16\sigma_v^2\equiv S^2,\qquad S>0 .$$

Invertibility makes $x_2^*$ and $4-2x_1^*-x_2^*$ positive, so the positive square roots apply. The first two lines give

$$x_1^*=1-\frac{\sigma_v^2}{\sigma^2},\qquad x_2^*=\frac{\sigma_r}{\sigma}.$$

Inserting them into the third gives $2\sigma^2-(S+\sigma_r)\sigma+2\sigma_v^2=0$. The product of the two roots is $\sigma_v^2$. Since $S>4\sigma_v$, the roots are real and distinct, and the larger one exceeds $\sigma_v$, as $x_1^*>0$ demands:

$$\sigma=\frac{S+\sigma_r+\sqrt{(S+\sigma_r)^2-16\sigma_v^2}}{4}.$$

With this root the moving average is invertible. Dividing $(1-B)^2d_t$ by its polynomial defines a sequence $w_t$ with a flat spectrum, hence an uncorrelated one.

Of the reading errors, only those up to run $t-1$ enter $c_t$, and they enter linearly, so $c_t$ is uncorrelated with $v_t$. Therefore $\operatorname{Var}y=\operatorname{Var}c+\sigma_v^2$, and the same weights minimise both variances. At the optimum,

$$\operatorname{Var}c=\sigma^2-\sigma_v^2=x_1^*\sigma^2 .$$

The effective level weight is thus the share of the reading variance that belongs to the bath itself. The effective trend weight is the step of the consumption measured in units of $\sigma$.

---

### Problem 7: Dosing the ageing copper bath

The controller uses a nominal volume $V_0=$ 0.20 m³, but the bath holds $V=$ 0.16 m³. The model's assumed standard deviations are $\sigma_v=$ 1.0 g/m³ for the reading, $\sigma_g=$ 0.5 g/m³ for the run scatter and $\sigma_r=$ 0.3 g/m³ for the change of consumption from one run to the next. A second case, with consumption that changes faster, has an assumed $\sigma_r=$ 0.6 g/m³.

(a) Find the weights in both cases.
(b) In the first case, find the next dose for a target of 60 g/m³, a reading of 57 g/m³ and a previous trend estimate of −4 g/m³ per run.
(c) In the first case, find the cost of setting the weights as if $V$ were equal to $V_0$.

**Solution.** The controller gain is $b=1/V_0$, so $\xi=\beta/b=V_0/V=$ 1.25. The weights to enter are $\lambda_i=x_i^*/\xi$.

**(a)** The formulas of Problem 6 give:

| Quantity | First case | Faster change |
|---|---|---|
| $\sigma_r$ (g/m³) | 0.3 | 0.6 |
| $\sigma$ (g/m³) | 1.59 | 1.84 |
| $\theta_1$ | 1.21 | 0.969 |
| $\theta_2$ | −0.397 | −0.295 |
| $x_1^*$ | 0.603 | 0.705 |
| $x_2^*$ | 0.189 | 0.326 |
| $\lambda_1$ | 0.482 | 0.564 |
| $\lambda_2$ | 0.151 | 0.261 |
| standard deviation of $c$ (g/m³) | 1.23 | 1.54 |

Faster change of the consumption raises both weights in this model. All four weights lie between 0 and 1, so the updates of Problem 1 are true weighted averages.

**(b)** The dose is the change of the total dosed mass. From Problem 1,

$$m_t=u_t-u_{t-1}=-V_0\bigl[D_{t-1}+(\lambda_1+\lambda_2)\varepsilon_t\bigr].$$

The error is $\varepsilon_t=$ −3 g/m³, and the dose is 1.18 g. The new trend estimate is $D_t=D_{t-1}+\lambda_2\varepsilon_t=$ −4.45 g/m³ per run. The negative trend estimate and the low reading both call for a positive dose. The linear rule presupposes that the computed dose is not negative, since dosing cannot remove additive.

**(c)** Entering $\lambda_i=x_i^*$ makes the effective weights $\xi x_i^*$, which are 0.754 and 0.236. They lie inside the stable triangle. The formula for $E$ in Problem 4 gives an increase of the reading variance by 4.20 %. The part $\sigma_v^2$ does not depend on the weights, so the whole increase $E\sigma^2$ falls on the true concentration. Relative to its optimal variance $x_1^*\sigma^2$, that is an increase by $E/x_1^*$, or 6.97 %.

Dividing both weights by $V_0/V$ removes this increase and restores $\varepsilon_t=w_t$ in the steady state.